Narrow multiplets: the assumption of a small splitting

PROBLEM

A crystalline gate oxide contains Gd³⁺ ions, number density n, so dilute that their moments are independent. As a model, every ion sits on an axial site with zero-field Hamiltonian

H = D[S_z² − S(S+1)/3].

The overall zero-field splitting W is assumed to be W/k = 1 K, and D is assumed positive. The spin g-factor is taken as 2.

(a) Derive the narrow-multiplet susceptibility and mark the step that needs W ≪ kT. [5]
(b) Derive the first correction when this assumption is dropped. [5]
(c) Evaluate it for a film whose site axes are all parallel, at 4.2 K and 300 K. [5]
(d) Repeat for a polycrystalline film with randomly oriented axes. [5]

Conventions: B is the field acting on an ion, μ the component of the moment operator along B, and χ = μ₀(∂M/∂B) at B = 0 and constant temperature. The trace Tr runs over the d states of the multiplet, and the zero of energy is chosen so that Tr H = 0.

SOLUTION

(a) Where the assumption enters

The partition function of one ion is Z(B) = Tr exp[(−H + Bμ)/kT], and M = n kT ∂ln Z/∂B. Time reversal changes the sign of μ but not of H, so ln Z is even in B. Hence

χ = μ₀ n kT Z″(0)/Z(0).

Here is the step in question: if all d levels lie within an interval much smaller than kT, H/kT is dropped from the exponent. Then Z(0) = d and Z″(0) = Tr μ²/(kT)², which gives

χ₀ = μ₀ n Tr μ²/(d kT).

A trace has the same value in every basis, so χ₀ does not depend on the coupling scheme used to label the states. This is spectroscopic stability.

For a free term, μ = −μ_B(L_z + 2S_z). The cross term has zero trace, and χ₀ = μ₀ n p² μ_B²/(3kT) with p² = L(L+1) + 4S(S+1). Hund's rules give L = 0 and S = 7/2 for the 4f⁷ shell, so d = 8 and p² = 63. The operator L + 2S commutes with L² and S², so it links no state of this pure term to another term. With the excited terms assumed to be unpopulated, the trace needs only these eight states.

(b) The first correction

Keep H and expand the exponential. With X = −H/kT and Y = Bμ/kT, the terms of third order that contain Y twice are

[Tr(XYY) + Tr(YXY) + Tr(YYX)]/3! = Tr(XY²)/2,

because the three traces are equal by cyclic permutation. Therefore

Z″(0) = [Tr μ² − Tr(Hμ²)/kT + …]/(kT)².

Since Tr H = 0, Z(0) has no term of first order in H. The relative correction is

δ = χ/χ₀ − 1 = −Tr(Hμ²)/(kT Tr μ²) + O(H²/k²T²).

No commutation of H with μ was assumed.

(c) Parallel axes

The levels are Dm² up to a common shift, with m² = 1/4, 9/4, 25/4 and 49/4. Thus W = 12D. In units of D, and with the shift included, the four doublets lie at −5, −3, 1 and 7.

For B along the axis,

Tr(HS_z²)/Tr(S_z²) = D[(1/4)(−5) + (9/4)(−3) + (25/4)(1) + (49/4)(7)]/(1/4 + 9/4 + 25/4 + 49/4) = 4D.

For B perpendicular to the axis, use S_x² + S_y² + S_z² = S(S+1). Because Tr H = 0, the three traces Tr(HS_i²) add up to zero, and the x and y traces are equal. The ratio is then −2D. Hence

δ∥ = −4D/kT = −W/(3kT)
δ⊥ = +2D/kT = +W/(6kT)

At 300 K: δ∥ = −0.111 %, δ⊥ = +0.0556 %.
At 4.2 K: δ∥ = −7.94 %, δ⊥ = +3.97 %.

Check at 4.2 K: evaluating Z″(0)/Z(0) without expanding in H gives −7.74 % and +3.83 %.

The magnitude of δ∥ reaches 1 % at T = W/(3k × 1 %) = 33.3 K. With D negative, both first-order corrections change sign.

To first order, 1 − 4D/kT equals 1/(1 + 4D/kT). The parallel susceptibility thus takes the form C/(T − Θ) with Θ∥ = −4D/k = −0.333 K, while Θ⊥ = +2D/k = 0.167 K. A Weiss temperature appears here although the moments do not interact.

(d) Random axes

The measured quantity is the mean (χ∥ + 2χ⊥)/3. The first-order terms cancel, since −4 + 2·2 = 0, and the second order is needed.

Of the six orderings of two X and two Y, four have trace Tr(X²Y²) and two have trace Tr(XYXY). This adds

[2Tr(H²μ²) + Tr(HμHμ)]/[6(kT)² Tr μ²]

to the relative expansion of Z″(0). The relative expansion of Z(0) gains Tr H²/[2d(kT)²].

Now average over the three directions, writing s = S(S+1) = 63/4. First, Σ_i Tr(H²S_i²) = s Tr H². Second, H is a spherical tensor of rank 2, so Σ_i [S_i,[S_i,H]] = 2(2+1)H = 6H. Expanding the double commutator gives 2sH − 2Σ_i S_iHS_i = 6H, or

Σ_i S_iHS_i = (s − 3)H.

With Σ_i Tr S_i² = ds, the averaged addition to Z″(0) becomes

[2s + (s − 3)] Tr H²/[6ds(kT)²] = (1 − 1/s) Tr H²/[2d(kT)²].

Subtracting the addition to Z(0) leaves

δ_poly = −Tr H²/[2ds(kT)²].

The level positions give Tr H²/d = D²(25 + 9 + 1 + 49)/4 = 21D², so

δ_poly = −(2/3)(D/kT)².

At 4.2 K this is −0.0262 %, and at 300 K it is −5.14 × 10⁻⁶ %.

ANSWER

Dropping H/kT from the exponent is the step that requires a narrow multiplet. For parallel axes the first correction is linear in W/kT: at 4.2 K it lowers χ∥ by 7.94 % and raises χ⊥ by 3.97 %. For random axes the linear term cancels, and the first surviving correction is quadratic, a reduction of 0.0262 % at the same temperature. A smaller splitting reduces the linear corrections in proportion to W and the quadratic one in proportion to W².